The Current Peak after a Voltage Step onto a Trap-Free Insulator

**Problem.** A plane insulator fills 0 < x < L. It has permittivity ε and contains no traps and, at first, no carriers. At t = 0 a voltage V is switched on and then held. The contact at x = 0 is ohmic: it supplies as many carriers as the insulator will take. The carriers are of one type, counted as positive, with constant mobility μ. Neglect diffusion and the resistance of the circuit. Show that, apart from the capacitive spike at t = 0, the current is largest at 0.787 t0, where

t0 = L²/(μV)

is the transit time of a carrier in the absence of space charge.

**A tempting solution**

The field is V/L, so a carrier moves at speed μV/L and crosses in L/(μV/L) = t0. Until the first carriers arrive, the insulator fills and the current rises. Once they arrive, charge is lost at the collector and the current falls. The peak is therefore at t0.

**Where it fails**

The link between peak and first arrival will prove right. The fault is the speed.

An ohmic contact injects until the field at its surface vanishes, because any remaining field would pull in more carriers. So E(0,t) = 0 for t > 0. But the voltage requires

∫₀ᴸ E dx = V,

so the average field is V/L. A field that starts from zero and averages V/L must exceed V/L somewhere. By Gauss's law, ∂E/∂x = ρ/ε ≥ 0, the field is largest at the far side, where the leading carriers are heading. They move faster than μV/L and arrive before t0.

The estimate t0 is right for weak injection. Suppose only a pulse of charge κεV/L per unit area enters at t = 0, with κ ≪ 1. The charge changes the field by a fraction of order κ, so the arrival time tends to t0 as κ → 0. The ohmic contact is the opposite case: at t = 0⁺ it must end the whole field V/L, which takes a charge εV/L, as much as the capacitor charge itself.

**Right solution: the current and the collector field**

The total current density, conduction plus displacement, is the same at every x:

J(t) = ρμE + ε ∂E/∂t.

Insert ρ = ε ∂E/∂x and integrate over the thickness:

JL = εμ ∫₀ᴸ E (∂E/∂x) dx + ε (d/dt) ∫₀ᴸ E dx
= (εμ/2)[E(L,t)² − E(0,t)²] + ε dV/dt.

For t > 0 both E(0,t) and dV/dt vanish, so

J = εμ E(L,t)²/(2L).

This holds before and after the first arrival. Now measure time as τ = t/t0, position as y = x/L, field in units of V/L and current in units of εμV²/L³. With f(τ) the scaled field at the collector and j the scaled current,

j = f²/2.

**Before the first arrival**

Ahead of the front there is no charge, so the field is uniform and equal to f. There the current is pure displacement current, j = df/dτ. Equating the two expressions for j gives

df/dτ = f²/2, f(0) = 1.

Hence d(1/f)/dτ = −1/2, and

f = 1/(1 − τ/2), j = 1/[2(1 − τ/2)²].

The current starts at 1/2 and rises. The front moves with the local drift velocity, which is f in scaled units:

dy/dτ = 1/(1 − τ/2), so y = −2 ln(1 − τ/2).

It reaches y = 1 when 1 − τ/2 = exp(−1/2), that is, at

τ1 = 2[1 − exp(−1/2)] = 0.787.

At that moment f = exp(1/2) = 1.649 and j = exp(1)/2 = 1.359.

**Why the current then falls**

Arrival alone does not prove a peak. We need the charge density that reaches the collector. Following a carrier, whose velocity is μE, the field it feels changes at the rate

∂E/∂t + μE ∂E/∂x = J/ε,

which is the same for every carrier. The charge placed at the contact at t = 0⁺ spans all scaled fields s from 0 to 1, since the field jumps from 0 to V/L across it. With q(τ) = ∫₀^τ j dτ′, a carrier of this group has

field = s + q(τ), y = sτ + ∫₀^τ q dτ′.

At fixed τ, changing s by ds changes the field by ds and the position by τ ds. The field gradient within this fan of carriers is therefore 1/τ, or in ordinary units ρ = ε/(μt). The density is uniform across the fan and falls with time.

After τ1 the fan is at the collector. The equation for J at y = 1 now reads j = df/dτ + f/τ, so

df/dτ = f²/2 − f/τ.

Since dj/dτ = f df/dτ, the slope of the current at τ1 jumps from

f³/2 = 2.24

to

f³/2 − f²/τ1 = 2.24 − 3.45 = −1.21.

The current has a local maximum at τ1, in the form of a cusp.

**Why no later maximum is higher**

First take the rest of the fan. Put w = 1/f. Then

dw/dτ = −(df/dτ)/f² = w/τ − 1/2.

With w = τg this becomes τ dg/dτ = −1/2, so

w = τ[c − ½ ln(τ/τ1)], c = exp(−1/2)/τ1 = 0.771.

The derivative dw/dτ = g − 1/2 vanishes when g = 1/2, at

τm = τ1 exp(2c − 1) = 1.352.

There w = τm/2, so the current has a minimum j = 2/τm² = 1.093, about 3% below the steady value found below. Beyond τm this formula rises again, but it would regain the peak value only at τ = 2.01.

The fan has left by then. Its last carrier has s = 0. Up to τ1, q = ∫(df/dτ)dτ = f − 1, so at τ1 this carrier has velocity exp(1/2) − 1 = 0.649 and position

y = ∫₀^τ1 (f − 1) dτ = 1 − τ1 = 0.213.

Its acceleration is j, which is at least 1.093 while the fan is being collected. After a further time d its position is at least

0.213 + 0.649 d + 0.547 d²,

which reaches 1 at d = 0.745. The fan has therefore gone by τ = 1.532 at the latest; numerical integration gives 1.514.

Every carrier arriving later left the contact at some τ′ > 0 with zero field. If it arrives at τ, its final field and its path length are

f(τ) = ∫ j ds, 1 = ∫ (τ − s) j ds,

both integrals running from τ′ to τ. The second follows from integrating the velocity and exchanging the order of integration.

Suppose j ≤ M during the flight. Write r = τ − s for the time left, T for the flight time, and a = f/M, which is at most T. Then

∫₀ᵀ r j dr − Ma²/2 = ∫ₐᵀ r j dr − ∫₀ᵃ r(M − j) dr
≥ a[∫ₐᵀ j dr − ∫₀ᵃ (M − j) dr]
= a(f − Ma) = 0.

The inequality holds because r ≥ a in the first integral and r ≤ a in the second. Since the integral on the left is 1,

1 ≥ Ma²/2 = f²/(2M) = j(τ)/M.

So the current at τ cannot exceed the largest current during the flight. If j < M just before τ, the second integral makes the inequality strict.

Now let τ* be the first time after τ1 at which the current returns to its peak value. It must lie after the fan has gone. During the flight that ends at τ*, the current is at most the peak value, and it is below it just before τ*. Taking M as the peak value gives j(τ*) < M, a contradiction. The maximum at τ1 is global:

t_peak = 2[1 − exp(−1/2)] t0 = 0.787 t0,
J_peak = 1.359 εμV²/L³.

As an independent test, the charge was divided into sheets, 2000 of them at the start, moved by their own field and released whenever the contact field allowed. The peak came at 0.787 t0 with height 1.359, and the largest current after the fan had gone was 1.134.

**The steady limit**

In a steady state j is constant. Integrating E ∂E/∂x = J/(εμ) from zero contact field gives the scaled field √(2jy). The voltage condition is

∫₀¹ √(2jy) dy = (2/3)√(2j) = 1, so j = 9/8.

The peak is therefore 1.208 times the steady current, and the initial current is 4/9 of it. A steady-state carrier starts from rest with acceleration j, so 1 = jT²/2 and T = 4/3. It takes longer than t0, whereas the first carriers take less: they start in the full field V/L and gain from there.

**A film in which the peak could be sought**

Take a 5 µm film of the amorphous hole conductor α-NPD at 50 V and 300 K, with rough typical values μ = 5×10⁻⁴ cm²/Vs and relative permittivity 3. Then

t0 = (5×10⁻⁴ cm)²/(5×10⁻⁴ cm²/Vs × 50 V) = 10 µs,
t_peak = 0.787 × 10 µs = 7.9 µs.

The current unit εμV²/L³ is about 2.7 mA/cm², so the current starts at about 1.3, peaks at 3.6 and settles at 3.0 mA/cm². The collector field at the peak is 1.649 × 0.100 = 0.165 MV/cm.

Real films break several of the assumptions. With diffusion included, for an initially empty film and a contact density of 1000 εV/L², the computed peak moves to 0.78 t0 and is about 1% higher. The 0.781 listed below is uncertain in its last digit: a finer mesh and time step give about 0.7805. The shift depends on the contact density (0.786 t0 for 100 εV/L²) and on the starting state: if the diffused charge layer at the contact is already present before the step, the peak lies near 0.783 t0 and its height is about 0.1% below the ideal one. Mobility in such films also grows with field. For the form exp(β√E) with a rough β = 10⁻³ (cm/V)^½, and t0 defined by the mobility at V/L, the first arrival moves to 0.770 t0. For a 0.04 cm² device in series with 100 ohm, the circuit time is 2 ns and the voltage lost at the peak is 14 mV; both are negligible here.

Traps and the contact are the more serious conditions. The mean injected density at the peak is 5.5×10¹⁴ cm⁻³. Deep traps of comparable density can hold a comparable charge. For a trap density equal to this mean density and a contact density of 100 εV/L², a capture time of t0 leaves the peak near 0.785 t0 but lowers it to about 62% of the ideal height. With a capture time of 0.3 t0 the current near 0.8 t0 is no longer the largest, and the result does not apply. The contact must also supply the current. Equating the peak current to qμNE exp(−φ/kT), with E = V/L and an assumed site density N = 10²¹ cm⁻³, gives a barrier φ of about 0.38 eV. This marks where the contact already limits the current, not where it is still ohmic. At that barrier the contact density is only 1.36 εV/L², and the drift-diffusion peak lies at 0.93 t0 with 57% of the ideal height. It is within about 1% of the ideal time and height from roughly 50 to 1000 εV/L², that is, for barriers from about 0.28 down to 0.21 eV. The closer agreement, 0.1%, at about 100 εV/L² (0.27 eV) is a crossing: in that range the deviation changes sign, from a later and lower peak at smaller contact densities to an earlier and higher one at larger densities. Image-force lowering of the barrier, up to about 0.07 eV at this field, is left out of these estimates.

**The same formula in a gate film**

For 10 nm of HfO2 at 1 V, assume roughly μ = 1 cm²/Vs and relative permittivity 20. The formula puts the peak at 0.79 ps, with a current of 2.4×10⁶ A/cm². A 100 µm² capacitor with 50 ohm in series has a circuit time of 89 ps, so the voltage could not be applied as a step on this scale. With N = 10²⁰ cm⁻³, the same supply estimate allows a barrier of about 0.05 eV, whereas barriers from gate metals into HfO2 are roughly 1 eV or more. The injected density would be 1.8×10¹⁹ cm⁻³, so a trap density of order 10¹⁹ cm⁻³ would also matter. Diffusion is not negligible either, since kT/(qV) = 0.026: even with no barrier the contact density is only 9 εV/L², and for an initially empty film the drift-diffusion peak then lies near 0.84 t0 and is about 15% higher than the formula, but only about 2% above the late current. With the diffused contact layer present before the step it lies near 0.82 t0. For these values the ohmic contact is the assumption that fails by the widest margin, and a current transient in such a film should not be read with the 0.787 rule.

The numerical output below lists the main values used here.

Table of computed values

```
SCALED RESULTS (time in t0, current in eps mu V^2/L^3)
peak time: formula 0.78694, sheets 0.7870
peak current: formula 1.3591, sheets 1.3590
peak / steady current: 1.2081
initial / steady current: 0.4444
slope before peak: formula 2.241, sheets 2.200
slope after peak: formula -1.213, sheets -1.180
constant c: 0.7707
minimum: time 1.3524, current 1.0935
fan tail arrival: formula 1.5138, sheets 1.5140
upper bound on tail arrival: 1.5321
fan formula would regain peak at: 2.0112
largest sheet current after tail arrival: 1.1337
late sheet current: 1.1249 (9/8 = 1.1250)
largest curve error up to tail arrival: 0.0005
sheets at time 0.5: front 0.5752, field 1.3330, fan density 2.0000
injected charge at peak, sheets: 1.6485 eps V/L
flight inequality, largest left/right: 0.8402
ALPHA-NPD FILM (rough typical values)
L = 5.0 um, V = 50 V, T = 300 K
mobility = 5.0e-04 cm2/Vs, eps_r = 3.0
mean field = 0.100 MV/cm
field at collector at peak = 0.165 MV/cm
t0 = 10.000 us, peak time = 7.869 us
current unit = 2.656 mA/cm2
initial current = 1.328 mA/cm2
peak current = 3.610 mA/cm2
steady current = 2.988 mA/cm2
NEGLECTED EFFECTS IN THIS FILM
kT/(qV) = 5.17e-04
with diffusion: peak time 0.781 t0, current 1.373
largest curve change: 0.071; at 4 times kT/(qV): 0.199
field-dependent mobility, beta = 1.0e-03 (cm/V)^0.5: arrival 0.770 t0
circuit: 100 ohm, 0.04 cm2, RC = 2.13 ns
series voltage drop at peak = 14.4 mV
heating up to peak, upper bound = 1.89 mK
mean injected density at peak = 5.47e+14 cm^-3
assumed site density = 1e+21 cm^-3
contact barrier must stay below about 0.38 eV
HFO2 GATE FILM (rough assumed values)
L = 10 nm, V = 1 V, mobility = 1 cm2/Vs, eps_r = 20
t0 = 1.00 ps, peak time = 0.79 ps
peak current required = 2.41e+06 A/cm2
RC with 50 ohm and 100 um2 = 88.5 ps
mean injected density at peak = 1.82e+19 cm^-3
assumed band-state density = 1e+20 cm^-3
contact barrier must stay below about 0.05 eV
kT/(qV) = 0.0259
```
